# Duality and the heat conductivity of two-dimensional two-phase mixtures: test program

```python
"""
Result under test: a two-dimensional mixture of isotropic phases k1, k2 with
perfect contact has an effective conductivity tensor K obeying
    K(phases exchanged) = k1*k2*K/det(K).
If exchange does not change the statistics, det(K) = k1*k2; if K is also
isotropic, the effective conductivity is sqrt(k1*k2).
K is defined by <q> = K <e>, with e = -grad T and heat flux q = k e.
K is computed here from flux balance on square pixels with periodic fields.
Conductivities are in W/(m K), lengths in m, temperatures in K.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.constants import Stefan_Boltzmann


def effective_tensor(tiles, k_one, k_zero, refine, contact=0.0):
    """Tiles equal to 1 have k_one, tiles equal to 0 have k_zero.
    contact = interface resistance / tile width, in m K/W."""
    phase = np.repeat(np.repeat(np.asarray(tiles), refine, 0), refine, 1)
    k = np.where(phase == 1, k_one, k_zero).astype(float)
    n = k.size
    index = np.arange(n).reshape(k.shape)
    conductance, neighbours = [], []
    for axis in (0, 1):
        k_next = np.roll(k, -1, axis)
        differs = phase != np.roll(phase, -1, axis)
        resistance = 0.5 / k + 0.5 / k_next + contact * refine * differs
        conductance.append((1 / resistance).ravel())
        neighbours.append(np.roll(index, -1, axis).ravel())
    g = np.concatenate(conductance)
    rows = np.arange(2 * n)
    here = np.tile(np.arange(n), 2)
    there = np.concatenate(neighbours)
    values = np.concatenate([np.ones(2 * n), -np.ones(2 * n)])
    diff = sp.csr_matrix((values, (np.concatenate([rows, rows]),
                                   np.concatenate([there, here]))),
                         shape=(2 * n, n))
    matrix = (diff.T @ sp.diags(g) @ diff).tocsc()[1:, 1:]
    solver = splu(matrix, permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    tensor = np.zeros((2, 2))
    for column in (0, 1):
        mean_field = np.zeros(2 * n)
        mean_field[column * n:(column + 1) * n] = 1.0
        u = np.zeros(n)
        u[1:] = solver.solve((diff.T @ (g * mean_field))[1:])
        flux = g * (mean_field - diff @ u)
        tensor[:, column] = flux.reshape(2, n).mean(axis=1)
    return tensor


def corner_exponent(k_one, k_zero):
    """T varies as r**exponent at a corner where four tiles alternate."""
    ratio = min(k_one, k_zero) / max(k_one, k_zero)
    return 4 / np.pi * np.arctan(np.sqrt(ratio))


def extrapolate(coarse, fine, order):
    """Remove an error of the given order when the pixel width is halved.
    limit_tensor takes the checkerboard order, which overcorrects slightly
    if no four tiles alternate at a corner (skew and inclusion patterns)."""
    return fine + (fine - coarse) / (2**order - 1)


def limit_tensor(tiles, k_one, k_zero, refine):
    order = 2 * corner_exponent(k_one, k_zero)
    return extrapolate(effective_tensor(tiles, k_one, k_zero, refine // 2),
                       effective_tensor(tiles, k_one, k_zero, refine), order)


# Example: rough typical values for a metal-ceramic cermet coating
k1, k2 = 120.0, 30.0
tile = 20e-6
length, width, thickness = 5e-3, 5e-3, 1e-4
T_cold, drop = 300.0, 10.0
k_geo = np.sqrt(k1 * k2)
k_arith, k_harm = (k1 + k2) / 2, 2 * k1 * k2 / (k1 + k2)
print(f"phase conductivities k1, k2: {k1:.0f}, {k2:.0f} W/(m K)")
print(f"geometric mean: {k_geo:.2f} W/(m K)")
print(f"arithmetic, harmonic mean: {k_arith:.2f}, {k_harm:.2f} W/(m K)")

# Checkerboard: interchangeable by a shift and isotropic by symmetry
board = np.array([[1, 0], [0, 1]])
series = [effective_tensor(board, k1, k2, m)[0, 0] for m in (32, 64, 128)]
order_seen = np.log2((series[1] - series[0]) / (series[2] - series[1]))
order_theory = 2 * corner_exponent(k1, k2)
k_board = extrapolate(series[1], series[2], order_theory)
assert series[0] < series[1] < series[2] < k_geo
assert abs(order_seen - order_theory) < 0.1
assert abs(k_board / k_geo - 1) < 2e-3
for m, value in zip((32, 64, 128), series):
    print(f"checkerboard, {m} pixels per tile: {value:.3f} W/(m K)")
print(f"corner exponent lambda: {order_theory / 2:.4f}")
print(f"error order, predicted and seen: {order_theory:.3f}, {order_seen:.3f}")
print(f"checkerboard, extrapolated: {k_board:.3f} W/(m K)")
k_strong = limit_tensor(board, 90.0, 10.0, 64)[0, 0]
assert abs(k_strong / np.sqrt(90.0 * 10.0) - 1) < 1e-2
print(f"checkerboard of 90 and 10, extrapolated: {k_strong:.3f} W/(m K)")

# Laminate: interchangeable but anisotropic
laminate = np.array([[1, 1], [0, 0]])
K_lam = effective_tensor(laminate, k1, k2, 8)
assert np.isclose(np.linalg.det(K_lam), k1 * k2, rtol=1e-8)
assert abs(K_lam[0, 0] - k_geo) > 5 and abs(K_lam[1, 1] - k_geo) > 5
print(f"laminate across, along: {K_lam[0, 0]:.2f}, {K_lam[1, 1]:.2f} W/(m K)")
print(f"laminate det K: {np.linalg.det(K_lam):.1f} (W/(m K))^2")

# Skew geometry with unequal fractions: full tensor relation
skew = np.array([[1, 1, 0, 0], [0, 1, 1, 0], [0, 0, 1, 0], [1, 0, 0, 0]])
K_skew = limit_tensor(skew, k1, k2, 32)
K_swap = limit_tensor(skew, k2, k1, 32)
K_dual = k1 * k2 * K_skew / np.linalg.det(K_skew)
mismatch = np.abs(K_swap - K_dual).max() / np.abs(K_swap).max()
assert abs(K_skew[0, 1]) > 0.5
assert mismatch < 5e-3
for name, K in (("skew K", K_skew), ("skew K, phases exchanged", K_swap),
                ("skew K, exchanged, from duality", K_dual)):
    print(f"{name} xx, xy, yy: {K[0, 0]:.3f}, {K[0, 1]:.3f}, "
          f"{K[1, 1]:.3f} W/(m K)")
print(f"largest relative mismatch: {mismatch:.1e}")

# Inclusion array: isotropic, nearly equal fractions, not interchangeable
inclusion = np.zeros((7, 7), int)
inclusion[1:6, 1:6] = 1
k_inc = limit_tensor(inclusion, k1, k2, 16)[0, 0]
k_inc_swap = limit_tensor(inclusion, k2, k1, 16)[0, 0]
assert k_inc < k_geo - 1 and k_inc_swap > k_geo + 1
assert abs(k_inc * k_inc_swap / (k1 * k2) - 1) < 5e-3
print(f"inclusion area fraction: {inclusion.mean():.4f}")
print(f"k1 inclusions in k2: {k_inc:.2f} W/(m K)")
print(f"k2 inclusions in k1: {k_inc_swap:.2f} W/(m K)")
print(f"product of these two: {k_inc * k_inc_swap:.1f} (W/(m K))^2")

# Random tilings, each tile k1 or k2 with probability one half
rng = np.random.default_rng(7)
scatter = {}
for side, samples in ((6, 80), (12, 30)):
    logs = []
    for _ in range(samples):
        K = limit_tensor(rng.integers(0, 2, (side, side)), k1, k2, 8)
        logs.append(0.5 * np.log(np.linalg.det(K)))
    scatter[side] = np.std(logs, ddof=1)
    error = scatter[side] / np.sqrt(samples)
    # four standard errors plus one percent for the coarse pixels
    assert abs(np.mean(logs) - np.log(k_geo)) < 4 * error + 0.01
    print(f"random {side}x{side} tiles, {samples} samples, exp mean "
          f"(1/2)ln det K: {np.exp(np.mean(logs)):.2f} W/(m K)")
    print(f"  relative standard error, sample scatter: "
          f"{100 * error:.2f}, {100 * scatter[side]:.2f} %")
assert 1.2 < scatter[6] / scatter[12] < 3.5

# Heat carried by the strip
heat = k_geo * width * thickness * drop / length
print(f"strip length, width, thickness: {length * 1e3:.1f}, "
      f"{width * 1e3:.1f}, {thickness * 1e3:.1f} mm")
print(f"cold end, temperature drop: {T_cold:.0f}, {drop:.0f} K")
print(f"heat flow: {heat * 1e3:.2f} mW")

# Neglected effect: interface resistance
R_int = 1e-8
K_series = effective_tensor(laminate, k1, k2, 8, R_int / tile)[0, 0]
assert np.isclose(K_series, 1 / (0.5 / k1 + 0.5 / k2 + R_int / tile))
a, b, c = [effective_tensor(board, k1, k2, m, R_int / tile)[0, 0]
           for m in (32, 64, 128)]
k_contact = c - (c - b)**2 / ((c - b) - (b - a))
assert abs(k_contact / c - 1) < 1e-2
assert k_contact < k_board
small_tile = 1e-6
k_small_coarse, k_small = [
    effective_tensor(board, k1, k2, m, R_int / small_tile)[0, 0]
    for m in (32, 64)]
assert abs(k_small / k_small_coarse - 1) < 1e-2
assert k_small < k_contact
print(f"interface resistance (rough): {R_int:.0e} m^2 K/W")
print(f"equivalent length R*k_eff: {R_int * k_geo * 1e6:.2f} um")
for size, value in ((tile, k_contact), (small_tile, k_small)):
    print(f"with resistance, {size * 1e6:.0f} um tiles: {value:.2f} W/(m K), "
          f"change {100 * (value / k_geo - 1):.1f} %")

# Neglected effect: carrier mean free path, rough interpolation per phase
free_path = 50e-9
path_change = 1 / (1 + free_path / tile) - 1
print(f"mean free path (rough): {free_path * 1e9:.0f} nm, "
      f"change {100 * path_change:.2f} %")

# Neglected effect: radiation of two black faces, surroundings at T_cold
h_rad = 8 * Stefan_Boltzmann * T_cold**3
mL = length * np.sqrt(h_rad / (k_geo * thickness))
radiation_gain = mL / np.tanh(mL) - 1
nodes = 400
step = 1 / nodes
main = np.full(nodes - 1, 2 + (mL * step)**2)
fin = sp.diags([main, -np.ones(nodes - 2), -np.ones(nodes - 2)],
               [0, 1, -1], format="csc")
source = np.zeros(nodes - 1)
source[0] = 1.0
profile = splu(fin).solve(source)
slope = (3 - 4 * profile[0] + profile[1]) / (2 * step)
assert abs(slope - 1 - radiation_gain) < 1e-4
print(f"two-face radiation coefficient: {h_rad:.2f} W/(m^2 K)")
print(f"fin number mL: {mL:.4f}")
print(f"extra heat at hot end by linearized radiation: {100 * radiation_gain:.2f} %")

# Neglected effect: finite number of tiles, scatter falling as 1/side
tiles_along = length / tile
strip_scatter = scatter[12] * 12 / tiles_along
print(f"tiles along strip: {tiles_along:.0f}, "
      f"estimated scatter {100 * strip_scatter:.2f} %")

# Neglected effect: ceramic conductivity falling as 1/T


def k_at(T):
    return np.sqrt(k1 * k2 * T_cold / T)


k_mean = quad(k_at, T_cold, T_cold + drop)[0] / drop
T_hot_use = 600.0
K_hot = limit_tensor(board, k1, k2 * T_cold / T_hot_use, 64)[0, 0]
assert abs(K_hot / k_at(T_hot_use) - 1) < 1e-2
print(f"change over the drop if k2 ~ 1/T: {100 * (k_mean / k_geo - 1):.2f} %")
print(f"k_eff at {T_hot_use:.0f} K if k2 ~ 1/T: "
      f"{k_at(T_hot_use):.2f} W/(m K)")
print("all assertions hold")
```

Running it gives:

```
phase conductivities k1, k2: 120, 30 W/(m K)
geometric mean: 60.00 W/(m K)
arithmetic, harmonic mean: 75.00, 48.00 W/(m K)
checkerboard, 32 pixels per tile: 59.673 W/(m K)
checkerboard, 64 pixels per tile: 59.855 W/(m K)
checkerboard, 128 pixels per tile: 59.936 W/(m K)
corner exponent lambda: 0.5903
error order, predicted and seen: 1.181, 1.176
checkerboard, extrapolated: 60.000 W/(m K)
checkerboard of 90 and 10, extrapolated: 29.989 W/(m K)
laminate across, along: 48.00, 75.00 W/(m K)
laminate det K: 3600.0 (W/(m K))^2
skew K xx, xy, yy: 51.195, 3.388, 47.975 W/(m K)
skew K, phases exchanged xx, xy, yy: 75.422, 4.992, 70.682 W/(m K)
skew K, exchanged, from duality xx, xy, yy: 75.392, 4.990, 70.649 W/(m K)
largest relative mismatch: 4.4e-04
inclusion area fraction: 0.5102
k1 inclusions in k2: 56.87 W/(m K)
k2 inclusions in k1: 63.32 W/(m K)
product of these two: 3600.7 (W/(m K))^2
random 6x6 tiles, 80 samples, exp mean (1/2)ln det K: 60.48 W/(m K)
  relative standard error, sample scatter: 1.28, 11.43 %
random 12x12 tiles, 30 samples, exp mean (1/2)ln det K: 59.27 W/(m K)
  relative standard error, sample scatter: 1.18, 6.47 %
strip length, width, thickness: 5.0, 5.0, 0.1 mm
cold end, temperature drop: 300, 10 K
heat flow: 60.00 mW
interface resistance (rough): 1e-08 m^2 K/W
equivalent length R*k_eff: 0.60 um
with resistance, 20 um tiles: 57.37 W/(m K), change -4.4 %
with resistance, 1 um tiles: 34.90 W/(m K), change -41.8 %
mean free path (rough): 50 nm, change -0.25 %
two-face radiation coefficient: 12.25 W/(m^2 K)
fin number mL: 0.2259
extra heat at hot end by linearized radiation: 1.70 %
tiles along strip: 250, estimated scatter 0.31 %
change over the drop if k2 ~ 1/T: -0.82 %
k_eff at 600 K if k2 ~ 1/T: 42.43 W/(m K)
all assertions hold
```
